# When a bowed oxide-alloy gap has a minimum at intermediate composition

## The problem

An alloy is made from an oxide A and a second compound B. The fraction of B is $x$, with $0\le x\le 1$, and the end members have the gaps $E_A$ and $E_B$. The gap of the alloy is modelled by

$$E(x)=(1-x)E_A+xE_B-b\,x(1-x),$$

where $b$ is a constant, the bowing parameter. The first two terms are the straight line between the end members. With the sign chosen here, a positive $b$ pulls the gap below that line. Write $D=E_B-E_A$ for the gap difference, which may have either sign.

A strict local minimum at $x_0$ means that $E(x_0)<E(x)$ for every other $x$ close enough to $x_0$. It is called interior if $0<x_0<1$.

**(a)** Show that an interior strict minimum exists if $b>|D|$, and only then.

**(b)** When it exists, find its composition, its gap, its depth below the smaller end gap, and the range of compositions whose gap lies below both end gaps.

**(c)** Zinc oxysulfide, Zn(O,S), serves as a buffer layer in thin-film solar cells. Take the rough values $E_A=3.3$ eV for the oxide, $E_B=3.6$ eV for the sulfide and $b=3.0$ eV. Evaluate the results of (b). Then treat aluminium gallium oxide, (Al,Ga)$_2$O$_3$, with the rough values $E_A=4.8$ eV, $E_B=7.2$ eV and $b=1.0$ eV, where $x$ is now the aluminium fraction.

**(d)** Estimate how far the effects left out of the model could move the Zn(O,S) result.

The algebra contains energies and the pure number $x$, and nothing else. It therefore reads the same in hartree, the atomic unit of energy, and in eV.

## Hints

1. Collect the powers of $x$. What decides whether the parabola opens upwards?
2. A stationary point of the parabola need not lie between 0 and 1. Write down both inequalities that place it there.
3. For the physical meaning, start from the end member with the smaller gap and add a little of the other. Two terms compete at first order.
4. For (b), complete the square. For the range, ask where the curve returns to the height of the smaller end gap.
5. For (d), separate two questions: does the minimum survive, and what is its value?

## Solution

### (a) The condition

Multiply out the model:

$$E(x)=E_A-xE_A+xE_B-bx+bx^2=E_A+(D-b)x+bx^2 .$$

The first two derivatives are

$$E'(x)=D-b+2bx,\qquad E''(x)=2b .$$

**Only if.** Suppose there is an interior strict minimum at $x_0$. The function is smooth, so $E'(x_0)=0$. The sign of $b$ leaves three cases.

- If $b<0$, then $E''<0$ everywhere. A stationary point is then a maximum, which contradicts the assumption.
- If $b=0$, the curve is a straight line. A sloping line has no interior minimum. A level line, with $D=0$ as well, has equal values everywhere and so no strict minimum.
- Hence $b>0$. Setting the first derivative to zero gives

$$x_0=\frac{b-D}{2b}.$$

This point must lie between 0 and 1. Since $2b$ is positive, multiplying by it keeps the direction of the inequalities:

$$0<\frac{b-D}{2b}<1\quad\Longleftrightarrow\quad 0<b-D<2b .$$

The left inequality says $D<b$. The right one says $-D<b$, or $D>-b$. Together they read $-b<D<b$, which is $|D|<b$.

**If.** Now suppose $b>|D|$. Then $b$ is positive, because $|D|$ cannot be negative. The inequalities above can be read backwards, so $x_0=(b-D)/(2b)$ lies inside the range. There $E'=0$ and $E''=2b>0$, so it is a strict minimum. This proves the claim in both directions. $\blacksquare$

**Physical meaning.** The slopes at the two ends are

$$E'(0)=D-b,\qquad E'(1)=D+b .$$

Let A have the smaller gap, so that $D>0$. Adding a small fraction $x$ of B changes the gap by $(D-b)x$ to first order. The part $Dx$ is the rise towards the larger gap of B, and the part $-bx$ is the lowering by bowing. If bowing wins, the gap first falls. Since it must end at the larger value $E_B$, it has to turn round on the way. If a positive bowing loses, the gap rises from the start, and an upward-opening parabola that has begun to rise keeps rising. With zero or negative bowing the curve does not open upwards, so it has no interior minimum either.

If B has the smaller gap, the same argument starts from $x=1$ with $-D$ in place of $D$. This is why the absolute value appears. It also shows that a positive bowing parameter is not enough for a minimum: the curve can sag below the straight line and still rise steadily from one end to the other.

**The border and the other sign.** If $b=|D|>0$, the stationary point sits at the end member with the smaller gap. The gap starts from there with zero slope and rises, so no interior minimum exists. If $b<-|D|$, the stationary point is again interior, but the parabola opens downwards and the point is a maximum.

**A test with three films.** At $x=\tfrac12$ the model gives

$$E(\tfrac12)=\frac{E_A+E_B}{2}-\frac b4 .$$

The smaller end gap is $E_<=(E_A+E_B)/2-|D|/2$. Eliminating the mean of the end gaps gives

$$E(\tfrac12)=E_<+\frac{|D|}{2}-\frac b4 .$$

The condition $b>|D|$ therefore becomes

$$E(\tfrac12)<E_<+\frac{|D|}{4}.$$

Within this model, the gaps of the two end members and of the half-and-half alloy decide the matter. The middle alloy may even have a larger gap than the smaller end member while a minimum exists elsewhere.

### (b) Position, value, depth and range

Let $b>|D|$. To complete the square, use $D-b=-2bx_0$, which is the equation for $x_0$ rearranged:

$$E(x)=E_A-2bx_0x+bx^2=E_A-bx_0^2+b(x-x_0)^2 .$$

The last term is never negative and vanishes only at $x_0$. The minimum is therefore unique and is the lowest gap in the whole range. Its value is

$$E_{\min}=E_A-bx_0^2=E_A-\frac{(b-D)^2}{4b}.$$

**Depth.** If A has the smaller gap, then $D=|D|$, and the depth below $E_A$ is $(b-|D|)^2/(4b)$. If B has the smaller gap, then $D=-|D|$ and $E_B=E_A+D$, so

$$E_B-E_{\min}=D+\frac{(b-D)^2}{4b}=\frac{4bD+b^2-2bD+D^2}{4b}=\frac{(b+D)^2}{4b}=\frac{(b-|D|)^2}{4b}.$$

Both cases give the same depth,

$$\Delta=\frac{(b-|D|)^2}{4b}.$$

**Distance from the smaller-gap end.** If that end is A, the distance is $x_0=(b-|D|)/(2b)$. If it is B, the distance is $1-x_0=(b+D)/(2b)$, which is again $(b-|D|)/(2b)$. It is at most one half, so the minimum never lies nearer to the larger-gap end.

**Range below both end gaps.** A parabola is symmetric about its lowest point. It leaves the smaller-gap end at the height $E_<$ and returns to that height at twice the distance just found. The gap thus lies below both end gaps over a composition width

$$w=2\,\frac{b-|D|}{2b}=1-\frac{|D|}{b},$$

counted from the smaller-gap end, with the two limits excluded.

**Two limits.** Just above the threshold, write $b=|D|+\epsilon$ with small positive $\epsilon$. The distance is $\epsilon/(2b)$, but the depth is $\epsilon^2/(4b)$. The minimum thus appears at the end member and deepens slowly. For $b=1.1|D|$ the depth is $0.01|D|/4.4\approx0.002|D|$, which would be hard to see in a measured series. In the opposite limit, $b\gg|D|$, the minimum approaches $x=\tfrac12$. Expanding the square gives the depth as $b/4-|D|/2+D^2/(4b)$, so its ratio to $b/4$ approaches one, while the difference from $b/4$ approaches $-|D|/2$.

### (c) Numbers

**Zn(O,S).** The gap difference is $D=3.6-3.3=0.3$ eV. The bowing parameter exceeds it by $3.0-0.3=2.7$ eV, so there is a minimum. The composition is

$$x_0=\frac{3.0-0.3}{2\times3.0}=0.45,$$

and the depth and gap are

$$\Delta=\frac{(2.7\ \text{eV})^2}{4\times3.0\ \text{eV}}=0.6075\ \text{eV},\qquad E_{\min}=3.3-0.6075=2.6925\ \text{eV}.$$

The inputs are rough, so the result is about 2.7 eV, or 0.099 hartree. The later decimals are kept for comparing small shifts. The corresponding absorption edge is at the wavelength $hc/E_{\min}\approx460$ nm, in the blue.

The width is $w=1-0.3/3.0=0.9$. The alloy gap lies below both end gaps for $0<x<0.9$. The end slopes are $D-b=-2.7$ eV and $D+b=3.3$ eV per unit of $x$, so the gap falls on leaving either end member.

**(Al,Ga)$_2$O$_3$.** Here $D=7.2-4.8=2.4$ eV, which exceeds $b=1.0$ eV. There is no interior minimum. The formula for the stationary point gives

$$\frac{1.0-2.4}{2\times1.0}=-0.7,$$

which is no possible composition. In the model, the gap rises from the gallium oxide end all the way across, although the bowing is positive. This assumes that the alloy keeps the monoclinic structure of gallium oxide. Aluminium oxide normally has the corundum structure, with a larger gap, so a real series that changes structure does not follow one smooth curve. With these end gaps held fixed, $b$ would have to exceed 2.4 eV to produce a minimum.

### (d) What the model leaves out

The inputs in this part are rough assumed values, chosen to show sizes. Unless stated otherwise, one thing is changed at a time and the other parameters stay fixed.

**Uncertain bowing.** Changing $b$ by 0.5 eV either way gives

$$b=2.5\ \text{eV}:\ E_{\min}=2.82\ \text{eV},\qquad b=3.5\ \text{eV}:\ E_{\min}=2.57\ \text{eV}.$$

The shift is about 0.12 eV each way.

**Crystal form.** Zinc oxide normally has the hexagonal wurtzite structure, whereas zinc sulfide also occurs in a cubic form. The model follows one smooth gap and ignores a change of structure. If the sulfide end gap were 0.1 eV larger, the minimum would move to $x=0.433$ and rise by 0.044 eV. The rise is close to $x_0\times0.1$ eV, because near $x_0=0.45$ the sulfide gap enters with the weight $x_0$.

**Temperature.** Let the end gaps fall by 0.4 and 0.5 meV per kelvin. A film 60 K warmer has end gaps lower by 24 and 30 meV. With $b$ fixed, the minimum gap falls by 27 meV and its composition moves by 0.001.

**Strain.** For a relative volume increase of 0.01 and a gap change of $-3$ eV per unit of relative volume, the gap shifts by $-0.03$ eV.

**Electron-hole attraction.** A bound electron-hole pair can absorb light below the energy needed for separate carriers. In the hydrogen-like model the binding energy in atomic units is $\mu/(2\varepsilon^2)$, where $\mu$ is the reduced mass in electron masses and $\varepsilon$ the relative permittivity. With $\mu=0.2$ and $\varepsilon=8$ it is 0.04 eV. If the end gaps were taken from optical data, part of this is already in the inputs.

**Film thickness.** Hard walls a distance $L$ apart raise the gap by $\pi^2/(2\mu L^2)$ in atomic units, the sum of the electron and hole ground-state energies. For $L=30$ nm and the same $\mu$ this is 0.002 eV, which is negligible here.

**Band tails.** Disorder gives states inside the gap, so absorption has no sharp edge. If it falls as $\exp[(\hbar\omega-E)/E_t]$ below the gap, with photon energy $\hbar\omega$ and $E_t=0.05$ eV, it drops by a factor of ten over $E_t\ln10=0.115$ eV. A gap read from an absorption curve then depends on how the edge is defined, on a scale of about 0.1 eV.

**Comparison with the real material.** The end gaps and the large bowing are in the range usual for Zn(O,S), and buffer films are commonly some tens of nanometres thick. The assumptions most in doubt for a deposited film are the value of $b$, a uniform composition and a sharp edge. The first and third have sizes near 0.1 eV above, and unevenness is treated in the second variation. A bowing that changes with composition is treated in the first variation, where the assumed change shifts the minimum gap by only about 0.02 eV. The value 2.7 eV is therefore uncertain by one or two tenths of an eV. The existence of the minimum is much safer: the margin $b-|D|=2.7$ eV is far larger than the assumed changes of 0.5 eV in $b$ and 0.1 eV in $D$.

For a buffer layer, a smaller gap means that more of the blue light can be absorbed before it reaches the absorber below. If transparency were the sole aim, compositions near the minimum would be the poorest choice. In a cell the alignment of the bands with the absorber also matters, and the gap alone does not fix it.

## Variation 1: bowing that depends on composition

**Question.** Replace $b$ by $b+c(1-2x)$, so that $b$ is now the bowing at $x=\tfrac12$. Does $b>|D|$ still decide?

**Solution.** The new gap is

$$E(x)=E_A+Dx-b\,x(1-x)-c\,x(1-x)(1-2x).$$

Since $x(1-x)(1-2x)=x-3x^2+2x^3$, the slope is

$$E'(x)=D-b(1-2x)-c(1-6x+6x^2).$$

At the ends this gives $E'(0)=D-b-c$ and $E'(1)=D+b-c$. If the first is negative and the second positive, the gap falls on leaving either end, and a minimum must lie between. The two conditions combine to

$$b>|D-c| .$$

This is sufficient for a minimum, and it differs from $b>|D|$. Take $E_A=4.0$, $D=1.0$, $b=0.9$ and $c=0.5$ eV. Then $b<|D|$, but $|D-c|=0.5$ eV is smaller than $b$. Setting the slope to zero, in eV,

$$-0.4+4.8x-3x^2=0,\qquad x=\frac{4.8-\sqrt{4.8^2-4.8}}{6}=0.088 .$$

The other root exceeds 1. The gap at the minimum is 3.983 eV, which is 0.017 eV below $E_A$. The original condition thus rests on constant bowing.

The new condition is not necessary. For $D=b=0$ and $c=-1$ eV, the gap differs from $E_A$ by $x(1-x)(1-2x)$ eV. This is negative between $x=\tfrac12$ and $x=1$ and zero at both, so a minimum lies there, although $b<|D-c|$.

For the Zn(O,S) numbers, $c=0.5$ eV moves the minimum from $x=0.45$ to 0.41 and lowers its gap by 0.017 eV. The minimum survives, since $3.0>|0.3-0.5|$.

## Variation 2: a film of uneven composition

**Question.** A film has the mean composition $\bar x$, but the local composition varies from place to place with variance $\sigma^2$. Each region is large enough to have the gap $E(x)$ of its own composition. What is the average gap?

**Solution.** Denote the average over the film by angle brackets. By the definition of the variance, $\langle x^2\rangle=\bar x^2+\sigma^2$. Averaging the expanded model gives

$$\langle E\rangle=E_A+(D-b)\bar x+b(\bar x^2+\sigma^2)=E(\bar x)+b\sigma^2 .$$

For positive bowing, unevenness raises the average gap at any mean composition. Suppose that half of a Zn(O,S) film has $x=0.25$ and half has $x=0.65$. The mean is 0.45 and $\sigma=0.20$, so the rise is

$$b\sigma^2=3.0\times0.20^2=0.12\ \text{eV}.$$

In this case both halves have the same gap, because they lie at equal distances on either side of the minimum. The absorption edge moves up by 0.12 eV as a whole, to 2.81 eV.

Away from the minimum this is no longer so. Two equal parts at $\bar x\pm d$ have the gaps $E(\bar x)\pm E'(\bar x)d+bd^2$, which differ by $2|E'(\bar x)|d$. Absorption then begins at the smaller of the two, and the average gap does not describe the edge. If the regions are so small that the electron states spread over several of them, a local gap has no clear meaning and the estimate fails.
